Dear colleague,

The retardation formula for an interstitial donor, D_eff = D/(1 + Ω N_A), assumes that the donors are few compared with the acceptors. This letter drops that assumption for lithium in gallium-doped germanium at 300 K. To first order in C/N_A the result is

D_eff = [D/(1 + w)] · [1 + K C/N_A], with w = Ω N_A and K = 1 + 2w²/(1 + w)².

Here C is the total lithium concentration, free and paired, and N_A is the total gallium concentration. The correction is positive: pairing slows lithium less as more lithium is present. For N_A = 10¹⁶ cm⁻³ and C equal to one tenth of N_A, the model below gives a first-order correction of 19.7 %.


1. The premises that stay

Gallium is uniform, immobile and fully ionised as Ga⁻. Lithium is fully ionised as Li⁺ and moves with diffusivity D when free. A pair Li⁺Ga⁻ is neutral and immobile. Pairs form and break fast enough to be in local equilibrium with the free ions. Free electrons are left out, and holes obey Boltzmann statistics. The profile varies slowly enough for local charge neutrality to hold. Holes diffuse so much faster than lithium that the ratio D/D_hole may be set to zero. No external current flows.

Let n be the concentration of free Li⁺, P that of pairs and p that of holes. Then C = n + P, and the unpaired gallium concentration is N_A − P.

The pairing constant Ω comes from the Reiss-Fuller-Morin model. Two opposite unit charges at distance r attract with energy −e²/(4π ε r), where e is the elementary charge and ε is the permittivity of the crystal, that is, the static dielectric constant times ε₀. Define the length r_c = e²/(4π ε kT). The Boltzmann factor is then exp(r_c/r).

A lithium ion counts as paired when its distance from a gallium ion lies between a closest approach a and an outer limit b. The function r² exp(r_c/r) measures how many ions sit in a shell at distance r. Its derivative is (2r − r_c) exp(r_c/r), so it has its minimum at r = r_c/2. The model puts the outer limit there: b = r_c/2 = e²/(8π ε kT).

Let each gallium ion hold either no lithium or one lithium within these limits, and let the pairing regions of different gallium ions not overlap. The two states have relative weights 1 and nΩ, with

Ω = 4π ∫ from a to b of r² exp(r_c/r) dr.

The ratio of paired to unpaired gallium is therefore P/(N_A − P) = Ωn, which is the mass-action law

P = Ω (N_A − P) n.

I treat Ω as a constant, independent of C.


2. Where the assumption enters

It enters in two places.

The first is the mass-action law. Adding n to both sides gives C = n [1 + Ω (N_A − P)]. If C is much smaller than N_A, then so is P, and the bracket becomes 1 + Ω N_A. The free fraction of lithium is then n/C = 1/(1 + w), the same at every depth.

The second is the flux. Free lithium is charged, so it drifts in any internal electric field E. With depth z and the Einstein relation, the flux is

J = −D dn/dz + D n eE/kT.

The usual derivation keeps the first term. With n = C/(1 + w), that term gives J = −[D/(1 + w)] dC/dz, and the retardation formula follows.

The field term drops out for the same reason as P. Neutrality requires p + n = N_A − P, so

p = N_A − C.

Pairing does not appear in this relation: a lithium ion removes one hole whether it is free or paired. If C is much smaller than N_A, the hole concentration is nearly uniform and there is nothing to sustain a field.

Both simplifications discard terms of relative order C/N_A. A consistent first correction has to restore both.


3. The correction from filled traps

Write x = C/N_A. To lowest order P = C − n = C w/(1 + w), so the unpaired gallium concentration is

N_A − P = N_A [1 − x w/(1 + w)].

Insert this in n = C/[1 + Ω (N_A − P)]. The denominator becomes 1 + w − x w²/(1 + w), and to first order

n = [C/(1 + w)] · [1 + x w²/(1 + w)²].

Lithium that is already paired occupies gallium, and the remaining lithium finds fewer partners. The free fraction rises with C.

Diffusion responds to the slope dn/dC rather than to the ratio n/C. The correction to n is quadratic in C, so differentiation doubles it:

dn/dC = [1/(1 + w)] · [1 + 2x w²/(1 + w)²].

This is the origin of the factor 2 in K. Replacing N_A by the unpaired concentration N_A − P in the retardation formula would give half of this term.


4. The correction from the internal field

With D/D_hole set to zero and no external current, the hole current vanishes by itself. Drift and diffusion of holes then balance, which gives

eE/kT = (1/p) dp/dz = −[1/(N_A − C)] dC/dz.

The sign can be read off directly. Where lithium is plentiful, holes are scarce. The field points towards the hole-rich side, which is the lithium-poor side, and it pushes Li⁺ down its own concentration gradient. The field speeds up the spreading.

Inserting the field in the flux gives J = −D_eff dC/dz with

D_eff = D [dn/dC + n/(N_A − C)].

To first order the second term is x/(1 + w). Relative to the leading value 1/(1 + w), it contributes x. Adding the trap contribution gives

D_eff = [D/(1 + w)] · {1 + x [1 + 2w²/(1 + w)²]},

which is the result stated at the start.

The coefficient K is bounded. The ratio w/(1 + w) lies between 0 and 1, so K lies between 1 and 3 for every positive Ω. Weak pairing leaves the field term alone. Strong pairing adds a trap term twice as large as the field term.


5. The same result without expansion

The mass-action law is quadratic in n, so the premises of section 1 also give D_eff at finite x below 1. With y = n/N_A the law reads x − y = w (1 − x + y) y, and its positive root is

y = {√[(1 + w(1 − x))² + 4wx] − 1 − w(1 − x)}/(2w).

Differentiating the law with respect to x gives dy/dx, and hence

D_eff/D = (1 + wy)/[1 + w(1 − x) + 2wy] + y/(1 − x).

Two limits confirm the coefficient. For w → 0 all lithium is free, y = x, and D_eff = D/(1 − x), whose expansion starts with 1 + x. For w → ∞ the free part is y ≈ x/[w(1 − x)], and D_eff ≈ (D/w)(1 + x)/(1 − x)², whose last two factors expand as 1 + 3x. These are the two ends of the range of K.


6. Size in gallium-doped germanium

The static dielectric constant of germanium is 16.2 at 300 K (compiled value, Ioffe Institute). This gives r_c = 3.44 nm and b = 1.72 nm.

The closest approach a is an assumed parameter, which I set to 0.2 nm. All values below that use Ω therefore belong to this model. With u = r/r_c the integral becomes

Ω = 4π r_c³ ∫ from a/r_c to 1/2 of u² exp(1/u) du,

and its value is Ω = 2.30 × 10⁻¹⁶ cm³. For N_A = 10¹⁶ cm⁻³ the pairing strength is w = 2.30. The dilute formula then reduces the diffusivity to D_eff/D = 0.303, and the correction coefficient is K = 1.97.

At C = N_A/10 the field contributes 10.0 % and the filled traps contribute 9.72 %. The table compares the first-order correction with the full expression of section 5, both relative to D/(1 + w).

C/N_A = 0.02: first order 3.9 %, full 4.0 %
C/N_A = 0.05: first order 9.9 %, full 10.4 %
C/N_A = 0.10: first order 19.7 %, full 21.8 %
C/N_A = 0.20: first order 39.4 %, full 48.5 %

In all four rows the full correction is the larger one.

The gallium concentration changes w in proportion, and K follows within its bounds:

N_A = 10¹⁵ cm⁻³: w = 0.230, K = 1.07
N_A = 10¹⁶ cm⁻³: w = 2.30, K = 1.97
N_A = 3 × 10¹⁶ cm⁻³: w = 6.91, K = 2.53

The assumed a matters far more for Ω than for K. Raising a to an assumed 0.25 nm divides Ω by 11.3. At N_A = 10¹⁶ cm⁻³ it changes K from 1.97 to 1.06. Whatever the value of a, the first-order correction stays between C/N_A and 3C/N_A.

This gives a working rule. If you accept a first-order correction of 5 %, you need C/N_A below 2.54 % for the model values above. If you do not trust any value of Ω, the bound K < 3 makes C/N_A below 1.67 % sufficient.


7. What it does to an extracted pairing constant

Suppose D is known and you obtain Ω by solving the dilute formula for w. The apparent value is w_app = D/D_eff − 1. To first order

w_app = w − (1 + w) K x.

The relative error of the extracted Ω is therefore −[(1 + w)/w] K x. It exceeds the relative correction to D_eff by the factor (1 + w)/w, which is large for weak pairing.

In the model at N_A = 10¹⁶ cm⁻³ and C = N_A/10, the full expression gives w_app = 1.71 in place of w = 2.30. The extracted Ω is too small by 25.7 %.

For weak pairing the sign can even turn. At N_A = 10¹⁵ cm⁻³ and C = N_A/4 the full expression gives D_eff/D = 1.10. This exceeds 1, so the dilute formula would return a negative pairing constant. Pairing is still present there, but the internal field outweighs it.


8. What kind of experiment sees which correction

Put a small extra amount of lithium on a uniform background C. Linearising the diffusion equation about the background shows that the extra amount spreads with D_eff(C). Such an experiment sees the full coefficient K.

Now take a steady flux through a layer of thickness L, with C = C₀ at one face and C = 0 at the other. The flux is constant, so integrating J = −D_eff dC/dz across the layer gives

J L = ∫ from 0 to C₀ of D_eff dC = [D C₀/(1 + w)] · [1 + K C₀/(2N_A)].

The layer averages over concentrations from 0 to C₀ and sees half of the correction. For C₀ = N_A/10 the first-order excess flux in the model is 9.86 %.


9. Using the correction as a measurement

The correction carries information about Ω that does not require D. Measure D_eff on several uniform backgrounds in samples with the same known N_A, and plot it against C. The initial slope divided by the intercept, multiplied by N_A, is K. Inverting the formula for K gives

q = √[(K − 1)/2], w = q/(1 − q).

The intercept times 1 + w then gives D. As a made-up example, a reading K = 2.2 at N_A = 10¹⁶ cm⁻³ gives w = 3.44 and Ω = 3.44 × 10⁻¹⁶ cm³.

The error follows from dK/dw = 4w/(1 + w)³. An error δK in the reading produces

δw/w = [(1 + w)³/(4w²)] δK.

The prefactor grows without limit for both weak and strong pairing. Setting its derivative to zero gives 3w = 2(1 + w), so its minimum lies at w = 2, where it equals 27/16. For a fixed error in K, the best gallium concentration is therefore N_A = 2/Ω, which in the model is 8.69 × 10¹⁵ cm⁻³. An error of 0.1 in K then becomes an error of 16.9 % in Ω.

The slope must be the initial one. If you draw a straight line from C = 0 to C = N_A/5 in the model at N_A = 10¹⁶ cm⁻³, the apparent K is 2.43, and the inversion returns w = 5.44 in place of 2.30. The curvature in the table of section 6 causes this error. A fit of the full expression in section 5, with D and Ω as the two unknowns, removes it under the premises of section 1.

With best regards